Natural temperature of a Bayesian parameter ensemble

1. Premises

A model potential has N_p real parameters p, fitted by minimising a cost C(p). The aim is an error bar for any quantity that the fitted model predicts. Vectors are columns, and ᵀ marks the transpose.

(a) The cost has its minimum C₀ > 0 at p₀. Write δ = p − p₀.

(b) The cost is quadratic,

C = C₀ + ½ δᵀHδ,  (1)

with a symmetric, positive definite Hessian H_jk = ∂²C/∂p_j∂p_k.

(c) Parameter sets are drawn from the density

P(p) = Z⁻¹ exp(−C/T),  Z = ∫ exp(−C/T) dp,  (2)

with a flat measure dp and each parameter ranging over the whole real line. Averages over P are written ⟨…⟩. The ensemble temperature T > 0 has the unit of C and sets the width of P. The thermodynamic temperature of a gas is written θ.

(d) A predicted observable is linear in the parameters,

O(p) = O₀ + gᵀδ,  g_j = ∂O/∂p_j.  (3)

For a general smooth cost and observable, (1) and (3) are truncated Taylor expansions about p₀, and the results below are those of the truncated problem.

Bayesian reading of (2). Take N_d target data D_i, model values O_i(p) and fixed scales s_i > 0. Define the residuals and the least-squares cost

r_i = [O_i(p) − D_i]/s_i,  C = ½ Σ r_i².  (4)

If the errors of the data are independent Gaussians of zero mean and variance T s_i², the likelihood is proportional to the product of the factors exp(−r_i²/2T), which is exp(−C/T). By Bayes' theorem with a flat prior, (2) is then the posterior. Choosing T means choosing the size of the errors ascribed to the fit.

2. Normal modes

By the spectral theorem H = UΛUᵀ, with U orthogonal and Λ diagonal with entries λ_k > 0. Put q = Uᵀδ. The Jacobian has modulus 1, and

C = C₀ + ½ Σ_k λ_k q_k².  (5)

The weight exp(−C/T) factorises, so the q_k are independent. Each contributes a Gaussian integral over the real line,

∫ exp(−λq²/2T) dq = (2πT/λ)^(1/2).  (6)

Since the product of the λ_k is det H,

Z = exp(−C₀/T) (2πT)^(N_p/2) (det H)^(−1/2).  (7)

Apply −2T ∂/∂λ to both sides of (6):

∫ q² exp(−λq²/2T) dq = (T/λ)(2πT/λ)^(1/2).

Divide by (6). Odd moments vanish by symmetry, so

⟨q_k⟩ = 0,  ⟨q_k²⟩ = T/λ_k,  ⟨q_k q_l⟩ = 0 for k ≠ l.  (8)

3. Mean cost

Insert (8) in (5). Each mode adds ½ λ_k · T/λ_k = T/2, whatever its stiffness λ_k. Hence

⟨C⟩ − C₀ = N_p T/2.  (9)

The same follows from Z. Differentiating the integral in (2) gives ⟨C⟩ = T² ∂(ln Z)/∂T, and (7) gives ∂(ln Z)/∂T = C₀/T² + N_p/(2T).

4. The natural temperature

Premises (a) to (d) leave T free. Fix it by one further premise, a convention:

(e) The mean excess cost of the ensemble equals the cost that the best fit leaves, ⟨C⟩ − C₀ = C₀.

With (9) this reads N_p T/2 = C₀. Its solution is the natural temperature

T₀ = 2C₀/N_p.  (10)

At T₀ the mean cost is 2C₀, and each mode carries an excess C₀/N_p. The condition C₀ > 0 in (a) makes T₀ positive, as (c) requires.

5. Variance of a prediction

Transform (8) back with δ = Uq. Then ⟨δ⟩ = 0, and the parameter covariance is

⟨δδᵀ⟩ = U⟨qqᵀ⟩Uᵀ = T UΛ⁻¹Uᵀ = T H⁻¹.  (11)

By (3), ⟨O⟩ = O₀: the ensemble mean is the best-fit prediction. The variance is

⟨(O − O₀)²⟩ = gᵀ⟨δδᵀ⟩g = T gᵀH⁻¹g.

At T = T₀ this defines the error bar ΔO:

(ΔO)² = T₀ gᵀH⁻¹g = (2C₀/N_p) gᵀH⁻¹g.  (12)

With u_k the columns of U, (12) equals T₀ Σ_k (u_kᵀg)²/λ_k. A mode contributes in proportion to the square of the observable's slope along it and inversely to its stiffness.

Two invariances follow.

Scale of the cost. Under C → κC with κ > 0, C₀, T₀ and H are all multiplied by κ. The product T₀H⁻¹ is unchanged, and so is ΔO. A common factor in the scales s_i therefore drops out. Entering every datum m times is the case κ = m: it leaves (12) unchanged, whereas at fixed T it divides the variance by m.

Choice of parameters. Let δ = Aδ′ with A constant and invertible. Then H′ = AᵀHA and g′ = Aᵀg, so

g′ᵀH′⁻¹g′ = gᵀA A⁻¹H⁻¹(Aᵀ)⁻¹Aᵀg = gᵀH⁻¹g.

C₀ and N_p do not change, so ΔO is the same in both sets of parameters.

6. What the convention enforces

Take the cost (4) with residuals linear in the parameters, r = r₀ + Jδ. The matrix J_ik = ∂r_i/∂p_k has N_d rows and rank N_p. Then

C = ½ r₀ᵀr₀ + r₀ᵀJδ + ½ δᵀJᵀJδ.

At the minimum the linear term vanishes, Jᵀr₀ = 0. Comparison with (1) gives

C₀ = ½ r₀ᵀr₀,  H = JᵀJ.  (13)

Each residual is an observable whose gradient is a row of J. By (11) its variance is T Π_ii, where Π = JH⁻¹Jᵀ. The trace is cyclic, so tr Π = tr(H⁻¹JᵀJ) = N_p, and the variances add up to N_p T. At T₀ this sum is 2C₀ = r₀ᵀr₀, that is,

Σ (ΔO_i/s_i)² = Σ [(O_i(p₀) − D_i)/s_i]².  (14)

T₀ is thus the temperature at which the weighted mean-square spread of the ensemble, taken over the fitted data, equals the weighted mean-square misfit.

Consequence for pure noise. Let the data come from the model itself at parameters p*, as D_i = O_i(p*) + s_i η_i, with independent Gaussian η_i of zero mean and unit variance. Then r = J(p − p*) − η. The minimum lies at p₀ − p* = H⁻¹Jᵀη, where r₀ = −(1 − Π)η, with 1 the unit matrix. Since Π is symmetric and Π² = Π, we have 2C₀ = ηᵀ(1 − Π)η. Its average over the noise is tr(1 − Π) = N_d − N_p, so T₀ averages to (N_d − N_p)/N_p. The posterior for this noise has T = 1. For N_d > 2N_p the mean natural temperature exceeds that value.

7. Illustration: Lennard-Jones second virial coefficient for a model of N₂

Treat the molecules as classical spheres with a pair potential u(R). The molar second virial coefficient is

B(θ) = 2πN_A ∫₀^∞ [1 − exp(−u/k_Bθ)] R² dR,  (15)

with N_A the Avogadro constant and k_B the Boltzmann constant.

Target data. A square-well gas stands in for nitrogen: u is infinite for R < d, equals −ε_w for d < R < ℓd, and is zero beyond. Its assumed parameters are d = 0.33 nm, ℓ = 1.6 and ε_w/k_B = 90 K. All numbers below belong to this model. The integrand of (15) is piecewise a constant times R², which gives the target

D(θ) = (2πN_A d³/3) {1 − (ℓ³ − 1)[exp(ε_w/k_Bθ) − 1]}.  (16)

These data carry no noise, so the misfit comes from the form of the fitted potential.

Fitted model. Take u = 4ε[(σ/R)¹² − (σ/R)⁶]. With x = R/σ, a = 4ε/k_Bθ and b = 2πN_Aσ³/3, equation (15) becomes

B = b F(a),  F(a) = 3 ∫₀^∞ [1 − exp(−ax⁻¹² + ax⁻⁶)] x² dx.

Expand exp(ax⁻⁶) in powers j of its argument. The terms with j ≥ 1 have one sign, so monotone convergence allows integration term by term. Substitute y = ax⁻¹², for which 3x²|dx| = ¼ a^(1/4) y^(−5/4) dy and ax⁻⁶ = (ay)^(1/2). Each term with j ≥ 1 is then a gamma integral. The remaining part, which contains 1 − exp(−y), gives a^(1/4) Γ(3/4) = −¼ a^(1/4) Γ(−1/4) after integration by parts. Together,

F(a) = −¼ Σ_{j≥0} Γ((2j − 1)/4) a^((2j+1)/4)/j!.  (17)

The sum is evaluated up to j = 30. Define G(a) = a dF/da. As parameters take p₁ = ln(ε/ε₀) and p₂ = ln(σ/σ₀), where ε₀ and σ₀ are the best-fit values. Since a ∝ ε and b ∝ σ³, the gradient of B is

g = (bG, 3bF)ᵀ.  (18)

Fit. Use N_d = 5 temperatures, listed in the first table, with a common scale s = 1 cm³/mol. The conditions ∂C/∂b = 0 and ∂C/∂ε = 0 are

b = Σ F_i D_i / Σ F_i²,  Σ (bF_i − D_i) G_i = 0,

where F_i and G_i are taken at θ_i. Inserting the first in the second leaves one equation for ε. The minimum lies at

ε₀/k_B = 93.0 K,  σ₀ = 0.382 nm,  C₀ = 9.69.

With N_p = 2, equation (10) gives T₀ = C₀ = 9.69.

Ensemble. Linearise B about the best fit, so that (b) and (d) hold. The rows of J are gᵀ/s at the five temperatures, and (13) gives

H₁₁ = 1.168 × 10⁵,  H₁₂ = 1.753 × 10⁵,  H₂₂ = 2.865 × 10⁵.

From (11) at T₀, Δε/k_B = 3.0 K and Δσ = 0.0078 nm, with a correlation coefficient of −0.958. Equations (12) and (18) give the error bars ΔB. The last four columns of both tables are in cm³/mol.

θ/K | target D | fit B | B − D | ΔB
100 | -159.50 | -157.52 | 1.98 | 2.77
150 | -70.04 | -72.90 | -2.86 | 1.42
200 | -34.43 | -36.28 | -1.86 | 1.36
300 | -3.77 | -3.42 | 0.35 | 1.76
500 | 17.65 | 19.57 | 1.92 | 2.17

The root-mean-square misfit is 1.97 cm³/mol and the root-mean-square error bar is 1.97 cm³/mol, equal as (14) requires.

Predictions at three temperatures left out of the fit:

θ/K | target D | prediction B | B − D | ΔB
80 | -246.59 | -232.24 | 14.36 | 4.13
250 | -15.48 | -16.09 | -0.61 | 1.57
1000 | 32.11 | 33.35 | 1.24 | 2.37

At 250 K and 1000 K the target lies within one error bar of the prediction. At 80 K, below the fitted range, the error is 3.5 times the error bar. The natural temperature matches spread to misfit in the mean square over the fitted data, and the resulting ΔB is not a bound on the error of a single prediction.